# The Last Bound State of a Screened Charge in Two Dimensions

**Q.** In a bulk semiconductor, adding carriers screens a donor until its level disappears. I have a donor inside a quantum well. Can I remove its level by screening too?

**A.** It depends on what screening does to the potential, so let us first fix the model. One electron of isotropic mass $m$ moves in a plane containing one fixed charge $+e$. The background dielectric constant is $\kappa$. The other electrons respond statically and linearly, and their density follows the local potential energy $V$:

$$\delta n=-D\,V,\qquad D=\frac{dn}{d\mu}.$$

This is Thomas-Fermi screening. Charges in a plane interact through the two-dimensional Fourier transform of $e^2/(4\pi\epsilon_0\kappa r)$, which is $e^2/(2\epsilon_0\kappa q)$. Adding the donor's potential and that of the induced density gives

$$V(q)=-\frac{e^2}{2\epsilon_0\kappa q}+\frac{e^2}{2\epsilon_0\kappa q}\,[-D\,V(q)].$$

Collecting the terms in $V$ and multiplying by $q$,

$$V(q)=-\frac{e^2}{2\epsilon_0\kappa}\,\frac{1}{q+q_s},\qquad q_s=\frac{e^2D}{2\epsilon_0\kappa}.$$

At $q\to0$ this is $-1/D$. It is finite, because the long Coulomb tail is gone, but it is not zero. Since $V(q\to0)$ is the integral of $V$ over the plane, a net attraction remains however large $q_s$ is. The induced charge is complete: $\int\delta n\,d^2r=-D(-1/D)=1$ electron. A neutral object can still attract, because its positive charge is concentrated and its negative charge is spread out.

**Q.** Does the potential change sign somewhere, as the cloud takes over?

**A.** Not in this model. Measure length in units of $1/q_s$, with $x=q_sr$ and $k=q/q_s$. Then

$$V(r)=-\frac{e^2q_s}{4\pi\epsilon_0\kappa}\,v(x),\qquad v(x)=\int_0^\infty\frac{k\,J_0(kx)}{k+1}\,dk.$$

Write $1/(k+1)=\int_0^\infty e^{-s(k+1)}ds$. From $\int_0^\infty e^{-sk}J_0(kx)\,dk=(s^2+x^2)^{-1/2}$, the derivative $-d/ds$ supplies the factor $k$:

$$v(x)=\int_0^\infty e^{-s}\,\frac{s}{(s^2+x^2)^{3/2}}\,ds>0.$$

The potential is attractive everywhere. At large $x$ the denominator becomes $x^3$, so $v\to x^{-3}$. The plane integral of $s(s^2+x^2)^{-3/2}$ is $2\pi$ for each $s$, hence $\int v\,d^2x=2\pi$.

Now divide the Hamiltonian by $\hbar^2q_s^2/2m$. With the effective Bohr radius $a=4\pi\epsilon_0\kappa\hbar^2/(me^2)$ it becomes

$$h=-\nabla_x^2-\lambda v(x),\qquad \lambda=\frac{e^2q_s}{4\pi\epsilon_0\kappa}\,\frac{2m}{\hbar^2q_s^2}=\frac{2}{q_sa}.$$

Strong screening means a shallow well, small $\lambda$, of fixed shape.

**Q.** A shallow well may fail to bind. Why does this one not fail?

**A.** Binding is shown if some normalizable wave function has negative mean energy: $V$ vanishes far away, so the unbound continuum starts at zero, and anything lower is a bound state. Try a very slowly falling function, $\psi=e^{-x^b}$ with small $b>0$. Its slope is $\psi'=-b\,x^{b-1}\psi$, so the gradient energy is

$$\int|\nabla\psi|^2d^2x=2\pi b^2\int_0^\infty x^{2b-1}e^{-2x^b}dx.$$

Put $u=x^b$, so that $x^{2b-1}dx=u\,du/b$:

$$\int|\nabla\psi|^2d^2x=2\pi b\int_0^\infty u\,e^{-2u}du=\frac{\pi b}{2}.$$

This tends to zero with $b$. Meanwhile $\psi^2\to e^{-2}$ at each $x>0$, and $\psi^2\le1$, so the limit may be taken inside the integral of $v$:

$$\lambda\int v\,\psi^2d^2x\to 2\pi\lambda e^{-2}>0.$$

For every $\lambda>0$ a small enough $b$ makes the cost smaller than the gain. The norm, $(2\pi/b)\int_0^\infty u^{2/b-1}e^{-2u}du$, is finite, so the function is allowed. A bound state therefore exists for every finite $q_s$.

Take $q_sa=20$, so $\lambda=0.1$, and $b=0.02$. The gradient energy is $0.0314$, the attraction is $0.0848$, and their sum is $-0.053$. Dividing by the very large norm would give a tiny upper bound on the energy. Its sign proves binding; its size does not estimate the binding energy.

**Q.** Why can't I use the same spread-out function in three dimensions?

**A.** Because there it costs a finite gradient energy. Let $\psi=1$ inside radius $R_0$, where the well lies, and let it fall to zero at $R$. In the plane choose $\psi=\ln(R/r)/\ln(R/R_0)$ for the fall:

$$\int|\nabla\psi|^2d^2r=\frac{2\pi}{\ln^2(R/R_0)}\int_{R_0}^{R}\frac{dr}{r}=\frac{2\pi}{\ln(R/R_0)}\to0.$$

In space the drop satisfies, by the Cauchy-Schwarz inequality,

$$1=\left(\int_{R_0}^{R}\psi'dr\right)^2\le\int_{R_0}^{R}r^2\psi'^2dr\int_{R_0}^{R}\frac{dr}{r^2}.$$

The last integral is below $1/R_0$, so the gradient energy $4\pi\int r^2\psi'^2dr$ exceeds $4\pi R_0$, however large $R$ is. The area of a distant shell grows as $r^2$ in space but its length only as $r$ in the plane. That is why a gentle slope can be made free in the plane and not in space.

**Q.** That is one family of functions. Can you exclude every bound state in three dimensions?

**A.** Yes, for strong enough screening. In $d$ dimensions expand a square, with $c$ a real constant:

$$0\le\int\left|\nabla\psi+c\,\frac{\mathbf r}{r^2}\psi\right|^2=\int|\nabla\psi|^2+c\int\frac{\mathbf r\cdot\nabla|\psi|^2}{r^2}+c^2\int\frac{|\psi|^2}{r^2}.$$

Integrate the middle term by parts, using $\nabla\cdot(\mathbf r/r^2)=(d-2)/r^2$. It becomes $-c(d-2)\int|\psi|^2/r^2$. The best choice is $c=(d-2)/2$, and for $d=3$

$$\int|\nabla\psi|^2d^3r\ge\frac14\int\frac{|\psi|^2}{r^2}d^3r.$$

This is Hardy's inequality, a minimum price for confinement.

The three-dimensional screened potential is $-e^2e^{-k_sr}/(4\pi\epsilon_0\kappa r)$. In units of $1/k_s$ the well is $\lambda e^{-x}/x$ with $\lambda=2/(k_sa)$. It lies below the price everywhere if $4\lambda xe^{-x}\le1$. Since $xe^{-x}$ peaks at $1/e$, the condition is $\lambda\le e/4$, or

$$k_sa\ge\frac8e\approx2.94.$$

No state can then have negative energy. This is sufficient but not sharp. Integrating the zero-energy radial equation gives the actual threshold, $k_sa=1.1906$. States with angular momentum have an extra repulsive barrier and disappear earlier.

The general constant $(d-2)^2/4$ vanishes at $d=2$. The calculation with $e^{-x^b}$ shows that this is no weakness of the method: no positive price of this kind exists in the plane, because the gradient energy can go to zero while $\psi$ stays finite on the well.

**Q.** How deep is the surviving level when screening is strong?

**A.** Write the scaled energy as $-\alpha^2$, so the wave function decays as $e^{-\alpha x}$, apart from a power of $x$. In momentum space, with $v(k)=2\pi/(k+1)$,

$$(k^2+\alpha^2)\phi(\mathbf k)=\lambda\int\frac{d^2k'}{4\pi^2}\,v(|\mathbf k-\mathbf k'|)\,\phi(\mathbf k').$$

Call the left side $f(k)$. For small $\alpha$ the integral is dominated by small $k'$, where $\phi=f/(k'^2+\alpha^2)$ gives a large logarithm. There $v(|\mathbf k-\mathbf k'|)\approx v(k)$, hence $f(k)/f(0)=1/(1+k)+O(\lambda)$. The correction vanishes at $k=0$, so it meets no logarithm. Insert this into the equation at $k=0$ and divide by $\lambda f(0)$:

$$\frac1\lambda=\int_0^\infty\frac{k\,dk}{(1+k)^2(k^2+\alpha^2)}+O(\lambda).$$

Split the integral at $\delta$ with $\alpha\ll\delta\ll1$. Below $\delta$, $(1+k)^{-2}\approx1$ and the part is $\ln(\delta/\alpha)$. Above it, $\alpha$ may be dropped:

$$\int_\delta^\infty\frac{dk}{k(1+k)^2}=\left[\ln\frac{k}{1+k}+\frac1{1+k}\right]_\delta^\infty\approx-\ln\delta-1.$$

The two parts add to $\ln(1/\alpha)-1$. With $1/\lambda=q_sa/2$ this gives $\alpha\approx e^{-1-q_sa/2}$. Let $Ry=\hbar^2/(2ma^2)$; the energy unit is $\hbar^2q_s^2/2m=Ry\,(q_sa)^2$, so

$$E_b\approx Ry\,(q_sa)^2\,e^{-2-q_sa},\qquad q_sa\gg1.$$

The relative error falls off roughly as $4/(q_sa)$, so the formula becomes accurate only slowly. At $q_sa=16$ the formula gives $3.9\times10^{-6}\,Ry$, against $5.0\times10^{-6}\,Ry$ from numerical solution. At $q_sa=2$ it gives $0.073\,Ry$ against $0.571\,Ry$, so it is useless there.

The two dimensions separate clearly if one asks what screening is needed for a given $\alpha$:

- $\alpha=10^{-3}$: $q_sa=12.2$ in 2D, $k_sa=1.189$ in 3D.
- $\alpha=10^{-5}$: $q_sa=21.2$ in 2D, $k_sa=1.191$ in 3D.
- $\alpha=10^{-7}$: $q_sa=30.4$ in 2D, $k_sa=1.191$ in 3D.

The 2D column grows by about $2\ln100=9.2$ per row, as the logarithm requires. The 3D column stops.

**Q.** Then enough carriers would make my level unobservably shallow, even if it exists.

**A.** They would if $q_s$ kept growing, but in one subband it does not. This is a second cause, separate from the binding theorem. For a parabolic subband with two spins and one valley, $D=m/(\pi\hbar^2)$ at zero temperature. Substitution gives

$$q_s=\frac{me^2}{2\pi\epsilon_0\kappa\hbar^2}=\frac2a,$$

independent of density. With $g_v$ equivalent valleys of the same isotropic mass, $q_sa=2g_v$. Two valleys give $E_b=0.12\,Ry$ instead of $0.57\,Ry$, in units of the material's own $Ry$.

Heating reduces the response. Let $D_0$ be the zero-temperature value and $E_F=n/D_0$. From $n=D_0k_BT\ln(1+e^{\mu/k_BT})$,

$$\frac{dn}{d\mu}=D_0\left(1-\frac1{1+e^{\mu/k_BT}}\right)=D_0\left(1-e^{-E_F/k_BT}\right).$$

In bulk, by contrast, $k_s^2=(e^2/\epsilon_0\kappa)\,dn/d\mu$. With $n=k_F^3/3\pi^2$ and $\mu=\hbar^2k_F^2/2m$, $dn/d\mu=mk_F/(\pi^2\hbar^2)$, and therefore $(k_sa)^2=(4/\pi)k_Fa$. This grows with density and passes the threshold.

**Q.** Put in numbers for a GaAs well.

**A.** Take rough typical values: $m=0.067\,m_0$, $\kappa=12.9$ and $n=3\times10^{11}$ cm$^{-2}$. Then $a=10.2$ nm, $Ry=5.48$ meV, $q_s=2/a=0.196$ nm$^{-1}$ and $E_F=10.7$ meV.

Without screening, $\psi=e^{-2r/a}$ solves the planar Coulomb problem. Its kinetic term is $-Ry\,a^2[4/a^2-2/(ar)]\psi$, and the $1/r$ part cancels the potential $-2Ry\,a/r$. The binding is thus $4Ry=21.9$ meV. With screening, an expansion in Gaussians and a separate radial integration both give $\alpha=0.3777$, so

$$E_b=5.48\ \text{meV}\times2^2\times0.3777^2\approx3.1\ \text{meV}.$$

The decay length is $1/(\alpha q_s)=5.09\ \text{nm}/0.3777=13.5$ nm. Screening removes about 86% of the binding energy and leaves the state.

For bulk material with the same $m$ and $\kappa$, the threshold is at $k_Fa=(\pi/4)(1.1906)^2=1.113$. Hence $n=k_F^3/3\pi^2=4.4\times10^{16}$ cm$^{-3}$. This is a Thomas-Fermi estimate for one donor, not a theory of the metal-insulator transition in a doped crystal.

**Q.** Electrons cannot respond at arbitrarily short wavelengths. Does that threaten the result?

**A.** It strengthens the binding. The static Lindhard response of free electrons, divided by $D$, is at zero temperature

$$\chi(q)=\frac2\pi\int_{k<k_F}\frac{k\,dk\,d\theta}{q^2+2kq\cos\theta}.$$

The principal value of the angular integral is $2\pi/(q\sqrt{q^2-4k^2})$ for $k<q/2$ and zero for $k>q/2$. Integrating over $k$ gives

$$\chi=1\ (q\le2k_F),\qquad \chi=1-\sqrt{1-(2k_F/q)^2}\ (q>2k_F).$$

So $q_s$ is replaced by $q_s\chi\le q_s$, and $V(q)$ is at least as negative at every $q$. The Thomas-Fermi ground state can be chosen with $\phi\ge0$, since replacing $\phi$ by $|\phi|$ keeps the kinetic energy and cannot raise the potential energy. Used as a trial state in the Lindhard potential, it has an equal or lower energy. The state survives, and the computed binding rises from 3.1 to 4.7 meV.

Linearity is a separate matter. At zero temperature the subband density of states is constant, so local filling of an attractive potential gives $\delta n=-DV$ without expansion. Beyond local filling the donor is not a weak perturbation. At $r=a$, $|V|=1.3$ meV, or 0.12 of $E_F$, but averaged over the Thomas-Fermi bound state $|V|$ is about 11 meV, as large as $E_F$. A self-consistent Hartree treatment, in which the level is doubly occupied, lowers the zero-width Lindhard binding by more than half, so the linear values here show trends and are not predictions.

**Q.** What about exchange between the electrons?

**A.** It changes the number considerably. In the Hartree-Fock approximation the exchange energy at the Fermi circle is found by integrating $-e^2/(2\epsilon_0\kappa|\mathbf k-\mathbf k_F|)$ over the occupied disc. In polar coordinates centred on the rim, the chords have length $2k_F\cos\theta$, which gives

$$\mu_x=-\frac{e^2}{4\pi\epsilon_0\kappa}\,\frac{2k_F}{\pi}.$$

Since $n=k_F^2/2\pi$, $dk_F/dn=\pi/k_F$, and

$$\eta=-D\frac{d\mu_x}{dn}=\frac{2}{\pi k_Fa}=0.455.$$

Treat exchange as a local potential $(d\mu_x/dn)\,\delta n$. An electron then feels

$$V(q)=-\frac{e^2}{2\epsilon_0\kappa}\,\frac1{q+q_s\chi-\eta\chi q}.$$

Its value at $q\to0$ is still $-1/D$, but it is deeper at finite $q$: the binding becomes 7.6 meV. If one keeps just the electrostatic potential, as a test charge feels it, exchange makes the gas more compressible and replaces $q_s\chi$ by $q_s\chi/(1-\eta\chi)$. The binding is then 2.4 meV. These two treatments show the sensitivity; they are not strict bounds, and correlation is missing from both.

**Q.** So what should I expect in a real sample?

**A.** A GaAs well is not a sheet. For a 10 nm well with hard walls and the donor at its centre, averaging the interactions over the lowest subband multiplies the donor potential and the electron repulsion by form factors that tend to 1 at small $q$. The net attraction $-1/D$ is unchanged, but the short-range part is softer. The binding falls from 3.1 to 1.6 meV with Thomas-Fermi screening, and from 4.7 to 1.8 meV with Lindhard screening. These values omit exchange. Treating it in the two ways above, with $\eta$ reduced to 0.31 by the finite width, changes the 1.8 meV to 2.7 or 1.0 meV. For hard walls and a centred donor the estimates thus lie between about 1 and 3 meV. Barriers of 0.2 to 0.3 eV widen the subband and lower the range to about 0.9 to 2.2 meV. The donor position matters more: with hard walls the range is about 0.5 to 1.6 meV at 2.5 nm off centre and 0.2 to 0.6 meV at the wall. Correlation and nonlinear response are left out; nonlinear Hartree screening alone lowers the 1.8 meV by about a quarter. These ranges are a guide and not strict bounds. With hard walls the second subband lies 168 meV higher. Real barriers of 0.2 to 0.3 eV reduce this to roughly 85 to 100 meV, still far above $E_F$, so one subband is a good assumption at this density and low temperature.

Disorder also affects what you observe. A low-temperature mobility of $3\times10^4$ cm$^2$/Vs gives a transport broadening $\hbar/\tau=\hbar e/(m\mu_{\rm mob})=0.58$ meV, about a third of the finite-width binding. This is a scale for the scattering of free carriers, not the width of the donor line: mobility gives little weight to small-angle scattering, and disorder also shifts the donor level from place to place. The finite-width binding of 1.6 meV corresponds to a decay length of 19 nm, and one donor per circle of that radius means about $9\times10^{10}$ cm$^{-2}$. If all $3\times10^{11}$ cm$^{-2}$ carriers came from donors in the well, the states would overlap and the isolated-donor picture would fail. The carriers should come mainly from elsewhere, such as remote doping.

**Q.** And if I warm it?

**A.** In the zero-width Thomas-Fermi model at fixed density, weaker screening raises the binding to 4.3 meV at 77 K and 9.6 meV at 300 K. But $k_BT$ is then 6.6 and 26 meV, larger than the binding in both cases. The level exists in the one-electron spectrum, yet it does not hold carriers firmly.

Nor does a bound level mean an empty, sharp donor line. At low temperature it lies below a filled Fermi sea, and a second electron on the donor would repel the first. Those are many-electron questions. The dimensional argument answers a narrower one: static Thomas-Fermi screening leaves a net attraction, and in a plane an electron can spread out cheaply enough for any such attraction to bind it. The numerical output lists the main values used here.

## Computed values

```
GENERAL RESULTS
integral of v over plane / (2 pi): 1.000000
trial b = 0.02, q_s a = 20: gradient energy 0.0314
  attraction 0.0848, sum -0.0533 (scaled units)
screening at which decay constant/q_s (k_s in 3D) is alpha:
  alpha 1e-03: 2D q_s a = 12.151, 3D k_s a = 1.1890
  alpha 1e-05: 2D q_s a = 21.212, 3D k_s a = 1.1906
  alpha 1e-07: 2D q_s a = 30.365, 3D k_s a = 1.1906
weak-coupling intercept (should be 0): 0.00020
3D threshold k_s a: 1.1906
3D Hardy sufficient k_s a: 2.9430
largest Hardy ratio in basis (limit 4): 3.853
2D binding / Ry: computed, and strong-screening law
  q_s a = 2: 5.7056e-01, 7.3263e-02
  q_s a = 4: 1.1988e-01, 3.9660e-02
  q_s a = 8: 4.9275e-03, 2.9056e-03
  q_s a = 16: 5.0090e-06, 3.8989e-06
EXAMPLE: GaAs-like well
mass 0.067 m0, kappa 12.9, n 3.0e+11 cm^-2
width 10 nm, mobility 30000 cm2/Vs
a = 10.19 nm, Ry = 5.478 meV
q_s = 0.1963 nm^-1, 1/q_s = 5.09 nm
E_F = 10.72 meV, k_F = 0.1373 nm^-1, r_s = 1.011
bare 2D binding: 21.91 meV
alpha/q_s: basis 0.37768, radial 0.37768
TF-screened 2D binding: 3.125 meV
decay length: 13.5 nm
one donor per pi*length^2: 1.75e+11 cm^-2
3D TF threshold density: 4.41e+16 cm^-3
NEGLECTED EFFECTS: binding in meV
Lindhard, zero width: 4.735
TF, finite width: 1.602
Lindhard, finite width: 1.762
exchange/DOS ratio eta: 0.455
Lindhard + exchange, felt by electron: 7.647
Lindhard + exchange, test-charge potential: 2.393
T 4.2 K: kT 0.36 meV, q_s factor 1.000, binding 3.125
T 77.0 K: kT 6.64 meV, q_s factor 0.801, binding 4.305
T 300.0 K: kT 25.85 meV, q_s factor 0.339, binding 9.571
|V| at r = a: 1.30 meV, over E_F: 0.121
level broadening hbar/tau: 0.576 meV
second subband above first: 168 meV
```
